\section*{Hydroxylated and bare sapphire surfaces in equilibrium with water vapour}

\subsection*{A rigid surface taking up water}

Consider one cell, of area $A$, of the basal plane of sapphire ($\alpha$-Al$_2$O$_3$). Let it take up $\nu$ water molecules from a vapour, and let each uptake change the energy by $e<0$. For the moment the solid is rigid. Taking a molecule from the vapour changes the free energy of the vapour by $-\Delta\mu$, where $\Delta\mu$ is the chemical potential measured from the energy of an isolated molecule at rest. The surface free energies then differ by
\begin{equation}
\gamma_{\rm OH}-\gamma_{\rm b}=\frac{\nu(e-\Delta\mu)}{A}.
\label{rigid}
\end{equation}
The bare surface gives a horizontal line against $\Delta\mu$, the hydroxylated one a falling line, and they cross at $\Delta\mu=e$. Heating the vapour or lowering its pressure makes $\Delta\mu$ more negative and favours the bare surface. With $e=-1.4$ eV the crossing at 760 Torr is at about 728 K.

Three questions remain. Why does the oxygen chemical potential not appear? What do the vibrations of the solid change? And can another termination cover the crossing? Energies below are in eV, surface free energies in J/m$^2$ and pressures in Torr.

\subsection*{Surface free energy and the oxygen balance}

A symmetric slab with two equal faces has
\begin{equation}
\gamma=\frac{1}{2A}\Big(G_{\rm slab}-\sum_i N_i\mu_i\Big),\qquad i={\rm Al,O,H}.
\label{def}
\end{equation}
The solid exchanges atoms with bulk sapphire, of free energy $g$ per Al$_2$O$_3$, and with water of chemical potential $\mu_{\rm w}$:
\begin{equation}
2\mu_{\rm Al}+3\mu_{\rm O}=g,\qquad 2\mu_{\rm H}+\mu_{\rm O}=\mu_{\rm w}.
\label{eq}
\end{equation}
Thus $\mu_{\rm Al}=(g-3\mu_{\rm O})/2$ and $\mu_{\rm H}=(\mu_{\rm w}-\mu_{\rm O})/2$. Inserting both in the sum of (\ref{def}) and collecting $\mu_{\rm O}$ gives
\begin{equation}
\sum_iN_i\mu_i=\tfrac12N_{\rm Al}\,g+\tfrac12N_{\rm H}\,\mu_{\rm w}
+\big(N_{\rm O}-\tfrac32N_{\rm Al}-\tfrac12N_{\rm H}\big)\mu_{\rm O}.
\label{excess}
\end{equation}
The last bracket is the oxygen left over after all Al has been counted as Al$_2$O$_3$ and all H as H$_2$O.

The bare surface ends in one Al per cell. A slab of $n$ formula units has $N_{\rm Al}=2n$, $N_{\rm O}=3n$, and the bracket vanishes. Full hydroxylation replaces the outer Al of each face by three H, one on each outer oxygen. Then $N_{\rm Al}=2n-2$, $N_{\rm O}=3n$, $N_{\rm H}=6$, and
\begin{equation}
3n-\tfrac32(2n-2)-3=0 .
\end{equation}
Neither surface depends separately on $\mu_{\rm O}$. If Al is removed without adding H, the bracket is 3 per slab. That dry oxygen termination therefore has $\partial\gamma/\partial\mu_{\rm O}=-3/(2A)$ and needs a second variable, such as oxygen pressure.

The removed Al joins the bulk. Per cell the reaction is
\begin{equation}
\text{bare}+\tfrac32{\rm H_2O}\longrightarrow\text{hydroxylated}+\tfrac12{\rm Al_2O_3},
\label{reaction}
\end{equation}
so $\nu=3/2$. The fraction is no difficulty: three protons per cell are the hydrogen of one and a half molecules. Equilibrium does require, however, that aluminium can travel to and from bulk sites, for instance at steps.

\subsection*{Vibrations of the solid}

A harmonic mode of wavenumber $\tilde\nu$ has levels $hc\tilde\nu(v+\frac12)$. Summing the geometric series of Boltzmann factors gives its free energy,
\begin{equation}
f(\tilde\nu)=\tfrac12hc\tilde\nu+k_BT\ln\!\big(1-e^{-hc\tilde\nu/k_BT}\big).
\label{mode}
\end{equation}
All bulk modes are represented by one wavenumber, with free energy $f_{\rm b}$ each. The three modes of an outer Al have $f_{\rm Al}$ each. One surface H has three modes with total free energy $F_{\rm H}$. Other atoms near the surface are assumed to vibrate as in the bulk, and the pressure--volume work of the solid is dropped.

The bare slab has $15n$ modes, six of them belonging to outer Al atoms. Subtracting $n$ bulk units, which also have $15n$ modes, and halving for one face gives
\begin{equation}
\gamma_{\rm b}(T)=\gamma_0+\frac{3(f_{\rm Al}-f_{\rm b})}{A},
\label{bare}
\end{equation}
where $\gamma_0$ is the electronic part. It contains no water potential, because this surface has no water excess.

For the difference of the two surfaces, (\ref{def}) and (\ref{excess}) give
\begin{equation}
A(\gamma_{\rm OH}-\gamma_{\rm b})=\tfrac12(G_{\rm OH}-G_{\rm b})+\tfrac12g-\nu\mu_{\rm w}.
\label{diff}
\end{equation}
The term $+g/2$ arises because each hydroxylated face has one Al fewer. Let $E_{\rm w}$ be the electronic energy of a water molecule, and define $\nu e$ as the electronic energy change of (\ref{reaction}). The electronic parts of the first two terms in (\ref{diff}) then add to $\nu e+\nu E_{\rm w}$. The vibrational parts follow by counting for one face: nine H modes appear, three outer-Al modes disappear, and half a bulk unit brings $15/2$ modes. With $\mu=\mu_{\rm w}-E_{\rm w}$,
\begin{equation}
A(\gamma_{\rm OH}-\gamma_{\rm b})=\nu(\phi-\mu),\qquad
\phi=e+\frac{3F_{\rm H}+\frac{15}{2}f_{\rm b}-3f_{\rm Al}}{\nu}.
\label{phi}
\end{equation}
The net gain is $9+7.5-3=13.5$ modes, equal to the $9\nu$ degrees of freedom of the molecules consumed. No motion has been lost or counted twice.

At fixed $T$, (\ref{phi}) gives $\partial\gamma_{\rm OH}/\partial\mu=-\nu/A$: the surface free energy falls in proportion to the water excess. The rigid result (\ref{rigid}) returns when the solid modes and the zero-point energy of water are omitted.

\subsection*{Chemical potential of the vapour}

Let the vapour be ideal, with $N$ molecules in volume $V$ and molecular partition function $q$. Since $F=-k_BT\ln(q^N/N!)$, adding one molecule costs
\begin{equation}
F(N+1)-F(N)=-k_BT\ln\frac{q}{N+1}\simeq-k_BT\ln\frac qN .
\label{add}
\end{equation}
Translation contributes
\begin{equation}
\frac V{h^3}\int d^3P\,e^{-P^2/2Mk_BT}=\frac V{\lambda^3},\qquad
\lambda=\frac h{\sqrt{2\pi Mk_BT}} .
\end{equation}

For rotation, let $L_i$ be the angular momenta about the principal axes and $I_i$ the moments of inertia. The angular velocities are linear in the rates of the Euler angles, with a matrix of determinant $\sin\theta$ in magnitude. The canonical momenta are the transpose of that matrix acting on $\mathbf L$, so their volume element is $\sin\theta\,d^3L$. The angles integrate to $8\pi^2$. Three Gaussian integrals then give
\begin{equation}
q_{\rm rot}=\frac{8\pi^2}{2h^3}\prod_{i=1}^3\sqrt{2\pi I_ik_BT}
=\frac12\sqrt{\frac{\pi(k_BT)^3}{B_1B_2B_3}},\qquad B_i=\frac{\hbar^2}{2I_i}.
\label{rot}
\end{equation}
The factor $1/2$ comes from proton exchange. Rotational states even under the half-turn go with one proton-spin state, odd ones with three. In the classical regime even and odd states each supply half of the unrestricted sum, so the total weight is $(1+3)/2=2$ times that sum. The four free spin states of two protons also occur on the surface and cancel between the phases. Dividing by 4 leaves $1/2$.

With $F_{\rm w}$ the free energy of the three molecular vibrations, $q=(V/\lambda^3)q_{\rm rot}e^{-F_{\rm w}/k_BT}$. Putting this and $N/V=p/k_BT$ into (\ref{add}) yields
\begin{equation}
\mu(T,p)=k_BT\ln\frac{p\lambda^3}{k_BT\,q_{\rm rot}}+F_{\rm w}(T).
\label{mu}
\end{equation}
The plotted variable is $\Delta\mu=\mu-\varepsilon_{\rm ZP}$, with $\varepsilon_{\rm ZP}$ the zero-point energy of the molecule.

Equation (\ref{mu}) was tested against explicit sums over box, asymmetric-top and vibrational levels at 350 and 700 K and 760 Torr. The largest difference was 0.39 meV, small beside the tenths of an eV that matter here.

\subsection*{The boundary and its slope}

The surfaces have equal free energy when $\mu=\phi$. Solving (\ref{mu}) for the pressure gives
\begin{equation}
p_{\rm eq}(T)=\frac{k_BT}{\lambda^3}\,q_{\rm rot}\exp\!\left[\frac{\phi(T)-F_{\rm w}(T)}{k_BT}\right].
\label{boundary}
\end{equation}
Above this pressure, at fixed temperature, the hydroxylated surface is the lower of the two. The value of $\gamma_0$ has dropped out: it sets the height of the crossing, not its position.

To find the slope, write $\ln(p_{\rm eq}/p_0)=[\phi-\mu(T,p_0)]/k_BT$ with any fixed $p_0$. For a free energy $G$ with enthalpy $H$, $d(G/T)/dT=-H/T^2$. Hence
\begin{equation}
\frac{d\ln p_{\rm eq}}{dT}=\frac{\Delta h}{k_BT^2},\qquad
\Delta h=4k_BT+U_{\rm w}-e-U_{\rm s}.
\label{slope}
\end{equation}
Here $U_{\rm w}$ is the vibrational energy of a molecule and $U_{\rm s}$ the vibrational energy belonging to the fraction in (\ref{phi}). The term $4k_BT$ follows from the powers of $T$ in (\ref{mu}): the logarithm contains $T^{-3/2}$ from $\lambda^3$, $T^{-1}$ from the density and $T^{-3/2}$ from $1/q_{\rm rot}$. Thus $\Delta h$ is the enthalpy needed to release one water molecule.

If $\Delta h>0$, $p_{\rm eq}$ rises with $T$ and each pressure has at most one boundary temperature. A bound shows where this holds. A mode's energy is at least $k_BT$ and at most $\frac12hc\tilde\nu+k_BT$. Using the upper limit for the modes gained, the lower limit for the outer-Al modes lost, and $U_{\rm w}\ge\varepsilon_{\rm ZP}$,
\begin{equation}
\Delta h\ge -e-(\varepsilon_{\rm s}-\varepsilon_{\rm ZP})-5k_BT,
\label{bound}
\end{equation}
where $\varepsilon_{\rm s}$ is the zero-point energy, per water, of the gained modes alone. The factor 5 is $13.5/1.5-4$.

\subsection*{When a third surface intervenes}

One water molecule can dissociate on the bare cell without removal of Al, its OH going to the Al and its other H to an oxygen. This intermediate also has zero oxygen excess. Let $\psi$ be its reaction free energy, measured like $\phi$:
\begin{equation}
A(\gamma_1-\gamma_{\rm b})=\psi-\mu,\qquad \psi=e_1+2F_{\rm H}+3f_{\rm O},
\label{mono}
\end{equation}
with $f_{\rm O}$ the free energy of each mode of the added oxygen. At the crossing $\mu=\phi$ the intermediate lies above the other two by $m=\psi-\phi$ per cell.

If $m>0$, it is nowhere the lowest at that temperature. For $\mu\le\phi$ it exceeds the bare surface by $\psi-\mu\ge m$. For $\mu>\phi$ it exceeds the hydroxylated one by
\begin{equation}
(\psi-\mu)-\nu(\phi-\mu)=m+(\nu-1)(\mu-\phi)>0 .
\end{equation}
If $m<0$, equation (\ref{boundary}) is no longer a boundary of stable surfaces. Setting $\gamma_1=\gamma_{\rm b}$ gives $\mu=\psi$. Setting $\gamma_1=\gamma_{\rm OH}$ gives $\psi-\mu=\frac32(\phi-\mu)$, or $\mu=3\phi-2\psi$. The intermediate occupies the window between them, of width $3(\phi-\psi)$.

\subsection*{A numerical case}

The example uses rough, rounded values in the regime of basal-plane sapphire, not a first-principles calculation. The lattice constant 0.48 nm gives $A=(\sqrt3/2)(0.48)^2=0.1995$ nm$^2$. The energies are $\gamma_0=1.60$ J/m$^2$, $e=-1.4$ eV per water and $e_1=-1.2$ eV. Each surface H has modes at 3600, 900 and 500 cm$^{-1}$. The bulk, outer-Al and added-oxygen modes lie at 500, 350 and 400 cm$^{-1}$, and those of water at 1600, 3650 and 3750 cm$^{-1}$. The molecule has bond length 0.096 nm and angle $104.5^\circ$. The numerical output follows this section.

Since 1 eV/nm$^2$ is 0.1602 J/m$^2$, the slope of the hydroxylated line is $-(1.5/0.1995)(0.1602)=-1.204$ J/m$^2$ per eV. At 700 K the bare value is 1.545 J/m$^2$ and the crossing is at $\Delta\mu=-1.354$ eV, so
\begin{equation}
\gamma_{\rm OH}=1.545-1.204\,(\Delta\mu+1.354)\quad\text{J/m}^2,
\end{equation}
with $\Delta\mu$ in eV. At $-1.2$ eV this is 1.36 J/m$^2$, below the bare surface; at $-1.6$ eV it is 1.84 J/m$^2$, above it.

The crossing is near the rigid value $-1.4$ eV because two larger effects oppose each other. The zero-point sum of the solid is $(7500+1875-525)/1.5=5900$ cm$^{-1}$ per water, against 4500 cm$^{-1}$ in the molecule. As 4500 cm$^{-1}$ is 0.558 eV, the excess weakens binding by 0.17 eV. The total shift is only $+0.05$ eV, so thermal excitation of the solid modes strengthens binding by about 0.13 eV at 700 K.

Dropping the outer-Al term, as (\ref{bound}) requires, gives $\varepsilon_{\rm s}-\varepsilon_{\rm ZP}=1750$ cm$^{-1}$, or 0.22 eV. The bound is then positive up to about 2700 K, so the boundary temperature is unique throughout the useful range.

\begin{center}
\begin{tabular}{ccc}
$p$ (Torr) & surface boundary (K) & bulk hydroxide (K)\\
760 & 710 & 509\\
1 & 540 & 386\\
$10^{-3}$ & 433 & 308\\
$10^{-6}$ & 361 & 257\\
$10^{-9}$ & 310 & 220
\end{tabular}
\end{center}

At 760 Torr the boundary is 710 K, or 437 $^\circ$C. The slope can be checked by hand. At 700 K the boundary pressure is 560 Torr, and $\Delta h=1.27$ eV near 710 K. With $T\simeq705$ K, (\ref{slope}) gives $0.030$ K$^{-1}$. The step to 760 Torr therefore needs $\ln(760/560)/0.030\simeq10$ K, as found.

With one arrangement counted per surface state, the intermediate lies 0.11 eV per cell above the crossing at 760 Torr, so in this model the direct boundary stands. It would enter if $e_1$ were below $-1.31$ eV. With $e_1=-1.4$ eV and all else fixed, hydroxylated gives way to intermediate at 621 K, and intermediate to bare at 764 K. A change of 0.2 eV in one energy thus changes the form of the phase diagram, not just the position of a line.

\subsection*{How sharp is the boundary?}

Equal free energies do not by themselves make an abrupt transition. Let $D=A(\gamma_{\rm OH}-\gamma_{\rm b})$. If cells choose independently between the two states, the hydroxylated fraction is
\begin{equation}
\theta=\frac{e^{-D/k_BT}}{1+e^{-D/k_BT}}=\frac1{1+e^{D/k_BT}} .
\end{equation}
It equals $0.9$ and $0.1$ at $D/k_BT=\mp\ln9$. At fixed pressure $D/k_BT=\nu\ln(p_{\rm eq}/p)$, whose temperature derivative is $\nu\Delta h/k_BT^2$ by (\ref{slope}). To leading order the width is therefore
\begin{equation}
\delta T=\frac{\ln81\;k_BT^2}{\nu\,\Delta h}
=\frac{4.394\times0.0612\times710}{1.5\times1.273}\simeq100\ {\rm K}
\end{equation}
at 760 Torr. With only these two states, the line marks half coverage within a broad change.

An energy cost for unlike neighbours narrows it. At $D=0$, exchanging the two states everywhere leaves that cost unchanged, so the midpoint stays at $\theta=1/2$. Enumeration of a periodic $4\times4$ triangular patch with a cost of 0.02 eV per unlike pair gives a width of about 35 K. A finite patch has no true discontinuity; that needs the limit of an infinite surface and sufficient cooperation.

The intermediate also blurs the picture. For independent cells its weight at the crossing, relative to either main state, is $e^{-0.110/0.0612}\simeq0.17$, or about 8\% of all cells. It is hidden as a phase but present as a thermal defect. This counts one arrangement per state. If the H of the intermediate may sit on any of the three outer oxygens of the cell, its weight triples: the margin falls by $k_BT\ln3=0.067$ eV to about 0.04 eV and the fraction rises to about 20\%. Orientational disorder among the hydroxyls of the fully hydroxylated cell, also omitted, would act the other way.

\subsection*{Sapphire as a growth substrate}

Basal-plane sapphire is a substrate for epitaxy of two-dimensional semiconductors, and its termination decides what the first layer meets. The lattice constant and molecular data used here are close to the real ones. The reaction energies are the weak point: an error of 0.1 eV per water moves the 760 Torr boundary to 655 K for weaker binding or 766 K for stronger. The weaker binding also removes most of the 0.11 eV margin that hides the intermediate, so the sequence of surfaces is uncertain as well as the temperature. Lowering the 500 cm$^{-1}$ mode of each surface H to 300 cm$^{-1}$ moves the 760 Torr boundary to 749 K. Vapour non-ideality is minor. Since $d\mu=v\,dp$ and $v\simeq k_BT/p+B$ per molecule, the correction is $pB$, about 0.1 meV in size at 760 Torr for a rough molar $|B|$ of $10^{-4}$ m$^3$. Real surfaces also have steps and unequal hydroxyl sites, which the uniform model leaves out, and growth gases may bring other terminations.

Two further limits concern preparation. First, the oxide itself can hydrate, ${\rm Al_2O_3+H_2O\to2AlOOH}$. With a rough reaction energy of $-1.0$ eV, six H modes gained at the surface-H wavenumbers (two sets of three) and three solid modes gained at 500 cm$^{-1}$, this becomes favourable below the temperatures in the last column of the table. Below them the hydroxylated surface sits on a bulk that is metastable in this model. Equation (\ref{mu}) also ceases to apply once water condenses.

Second, equilibrium may not be reached. At $10^{-9}$ Torr the boundary is 310 K. Take the desorption barrier equal to the release enthalpy there, 1.30 eV, and a rough attempt rate of $10^{13}$ s$^{-1}$. The residence time is
\begin{equation}
\tau=10^{-13}\,{\rm s}\times e^{1.304/0.02673}\simeq1.5\times10^8\ {\rm s},
\end{equation}
nearly five years. This figure depends strongly on the assumed attempt rate. At the boundary loss and uptake balance, and the uptake per cell cannot exceed the arrival rate $pA/\sqrt{2\pi Mk_BT}\simeq10^{-3}$ s$^{-1}$. Five years therefore implies that only about one arriving molecule in $10^5$ sticks; if nearly all stuck, the residence time would be about $10^3$ s. With the assumed attempt rate, a residence time of 100 s requires about 438 K, and any additional barrier to recombination or Al transport raises this. In vacuum, then, the boundary tells which surface is stable, but kinetics may set the annealing temperature. If sticking is as poor as the assumed rate implies, a wafer held at $10^{-9}$ Torr of water and 320 K loses its excess hydroxyls only over a time of order one year, although the bare surface has the lower free energy.

\section*{Numbers as computed}
\begin{verbatim}
Lattice constant: 0.48 nm; cell area: 0.1995 nm^2
Bare electronic surface energy: 1.60 J/m^2
Full hydroxylation energy: -1.40 eV/H2O; uptake: 1.5 H2O/cell
Intermediate energy: -1.20 eV/H2O; uptake: 1 H2O/cell
Water modes: [1600, 3650, 3750] cm^-1; modes per surface H: [3600, 900, 500] cm^-1
Bulk, surface-Al, added-O modes: 500, 350, 400 cm^-1
Water bond: 0.096 nm; angle: 104.5 degrees
Atomic masses H, O: 1.008, 15.999 u
Water zero-point energy: 0.5579 eV
Hydroxylated slope: -1.204 J/m^2 per eV
Bare surface free energy at 700 K: 1.545 J/m^2
700 K, Delta mu -1.0 eV: hydroxylated 1.119 J/m^2
700 K, Delta mu -1.2 eV: hydroxylated 1.360 J/m^2
700 K, Delta mu -1.4 eV: hydroxylated 1.601 J/m^2
700 K, Delta mu -1.6 eV: hydroxylated 1.842 J/m^2
Crossing at 700 K: Delta mu -1.3536 eV
Boundary pressure at 700 K: 559.9 Torr
8e+02 Torr: surface boundary 710.3 K; bulk hydroxide 509 K
1e+00 Torr: surface boundary 539.7 K; bulk hydroxide 386 K
1e-03 Torr: surface boundary 432.7 K; bulk hydroxide 308 K
1e-06 Torr: surface boundary 361.3 K; bulk hydroxide 257 K
1e-09 Torr: surface boundary 310.2 K; bulk hydroxide 220 K
Boundary at 760 Torr: 710.3 K = 437.1 deg C
Delta mu at that boundary: -1.3585 eV
Release enthalpy there: 1.273 eV/H2O
Surface free energy there: 1.544 J/m^2
Largest vapour-potential test error: 0.392 meV
Intermediate margin at 760 Torr: 0.110 eV/cell
Intermediate appears below: -1.310 eV/H2O
With intermediate energy -1.4 eV/H2O at 760 Torr:
  full/intermediate boundary: 621.2 K
  intermediate/bare boundary: 764.1 K
Binding weaker by 0.1 eV/H2O: 654.6 K at 760 Torr
Binding stronger by 0.1 eV/H2O: 766.2 K at 760 Torr
Soft bends 500 -> 300 cm^-1: 748.9 K at 760 Torr
No solid modes or water zero point: 728.5 K at 760 Torr
Independent-cell 10-90% width: 100.6 K
Width from linear formula: 100.1 K
4x4 patch, unlike-pair cost 0.02 eV: 34.5 K
Rough virial magnitude: 1e-04 m^3/mol
Vapour non-ideality at 760 Torr: 0.11 meV
Bulk hydroxide reaction energy: -1.0 eV/H2O
Rough desorption attempt rate: 1e+13 s^-1
Barrier set to release enthalpy at 1e-9 Torr: 1.304 eV
Residence time at 1e-9 Torr boundary: 1.5e+08 s
Temperature for 100 s residence: 438 K
\end{verbatim}
